# Why a gap-aligned nitride trap cannot discharge elastically into bulk silicon: a numerical check

```python
"""Result under test: a trap level inside the bulk gap of silicon has no elastic
decay; it keeps the weight Z of a bound state. An interface state takes the
electron reversibly unless it is drained, and phonons open inelastic decay.

Silicon model: semi-infinite chain with alternating hoppings (eV), site energy 0
at midgap, gap = 2*|STRONG-WEAK|. Starting with the strong bond there is no
interface state; starting with the weak bond there is one at midgap.
V: trap coupling, g: surface Green function, P: survival probability.
In the model tests hbar = 1 and times are in 1/eV. The device example uses
nm, eV, s, cm^-2, K; its parameters are rough typical values. Its tunnelling
barriers are one-band and parabolic. The deep trap lies near the middle of the
oxide gap, where a two-band barrier can shorten its lifetime from days to under
an hour or even to seconds, depending on how the mass is matched.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal, expm
from scipy.optimize import brentq
from scipy.sparse import csr_matrix, diags, identity, kron
from scipy.sparse.linalg import expm_multiply
from scipy.special import eval_genlaguerre, expit, gammaln, iv

STRONG, WEAK = 2.00, 1.44
EC = STRONG - WEAK
EV = -EC


def surface_g(energy, first=STRONG, second=WEAK):
    """Retarded Green function on the first site of the semi-infinite chain."""
    e = np.asarray(energy) + 1e-9j
    b = e * e + second**2 - first**2
    root = np.sqrt(b * b - 4 * e * e * second**2)
    low = (b - root) / (2 * e * second**2)
    high = (b + root) / (2 * e * second**2)
    return np.where(low.imag < 0, low, high)


def density(energy):
    return -surface_g(energy).imag / np.pi


def bonds(first, second, sites):
    return np.where(np.arange(sites - 1) % 2 == 0, first, second)


def trap_spectrum(level, coupling, first, second, sites):
    diagonal = np.zeros(sites + 1)
    diagonal[0] = level
    off = np.concatenate(([coupling], bonds(first, second, sites)))
    return eigh_tridiagonal(diagonal, off)


def survival(energies, vectors, times):
    phases = np.exp(-1j * np.outer(times, energies))
    return np.abs(phases @ vectors[0]**2)**2


# --- level in the band: exponential decay with the golden-rule rate
band_level, v_band = 1.2, 0.1
en, vec = trap_spectrum(band_level, v_band, STRONG, WEAK, 1400)
times = np.linspace(60, 300, 121)
band_rate = -np.polyfit(times, np.log(survival(en, vec, times)), 1)[0]
golden_rate = 2 * np.pi * v_band**2 * float(density(band_level))
assert abs(band_rate / golden_rate - 1) < 0.03  # corrections of order V^2

# --- level in the gap: bound state, no decay, evanescent tail
gap_level, v_gap = 0.2, 0.4
en, vec = trap_spectrum(gap_level, v_gap, STRONG, WEAK, 1400)
bound = brentq(lambda e: e - gap_level - v_gap**2 * float(surface_g(e).real),
               EV + 0.01, EC - 0.01)
step = 1e-4
slope_g = float((surface_g(bound + step) - surface_g(bound - step)).real) / (2 * step)
z_weight = 1 / (1 - v_gap**2 * slope_g)
index = int(np.argmax(vec[0]**2))
assert abs(en[index] - bound) < 1e-6
assert abs(vec[0, index]**2 - z_weight) < 1e-5
p_gap = survival(en, vec, np.linspace(0, 600, 1201))
p_late = p_gap[-200:].mean()
assert np.max(np.abs(p_gap[-200:] - z_weight**2)) < 2e-3
assert p_gap.min() >= (2 * z_weight - 1)**2 - 1e-9
half_trace = (bound**2 - STRONG**2 - WEAK**2) / (2 * STRONG * WEAK)
tail_formula = half_trace + np.sqrt(half_trace**2 - 1)
tail_chain = vec[13, index] / vec[11, index]
assert abs(tail_chain - tail_formula) < 1e-6

# --- same bulk with an interface state: the electron goes over and returns
v_int = 0.02
end_weight = 1 - (WEAK / STRONG)**2
omega = v_int * np.sqrt(end_weight)
en, vec = trap_spectrum(0.0, v_int, WEAK, STRONG, 1401)
p_rabi = survival(en, vec, np.array([0.25, 0.5, 1.0]) * np.pi / omega)
assert abs(p_rabi[0] - 0.5) < 0.01
assert p_rabi[1] < 0.01 and p_rabi[2] > 0.98

# --- drained interface state: lasting loss
sites, detuning, drain, v_state = 121, 0.05, 0.1, 0.005
h = np.zeros((sites + 1, sites + 1), complex)
off = np.concatenate(([v_state / np.sqrt(end_weight)], bonds(WEAK, STRONG, sites)))
h += np.diag(off, 1) + np.diag(off, -1)
h[0, 0] = detuning
end_state = np.zeros(sites + 1)
end_state[1::2] = (-WEAK / STRONG)**np.arange(len(end_state[1::2]))
end_state /= np.linalg.norm(end_state)
h -= 0.5j * drain * np.outer(end_state, end_state)
start = np.zeros(sites + 1, complex)
start[0] = 1
propagator = expm(-1000j * h)
once = propagator @ start
twice = propagator @ once
drained_rate = np.log(abs(once[0])**2 / abs(twice[0])**2) / 1000
drained_formula = v_state**2 * drain / (detuning**2 + drain**2 / 4)
assert abs(drained_rate / drained_formula - 1) < 0.03


# --- phonons: full electron-phonon dynamics against the rate formula
def franck(m, n, s):
    """Squared overlap of oscillator states m and n displaced by coupling s."""
    lo, hi = np.minimum(m, n), np.maximum(m, n)
    log_front = -s + (hi - lo) * np.log(s) + gammaln(lo + 1) - gammaln(hi + 1)
    return np.exp(log_front) * eval_genlaguerre(lo, hi - lo, s)**2


QUANTUM, BARRIER, V_LEFT, V_RIGHT = 0.4, 5.0, 0.3, 1.5


def phonon_formula(level, n, s):
    m = np.arange(30)
    shift = 0.0
    for _ in range(30):
        e = level + shift + (n - m) * QUANTUM
        selfenergy = V_LEFT**2 / (e + 1e-9j - BARRIER - V_RIGHT**2 * surface_g(e))
        total = np.sum(franck(m, n, s) * selfenergy)
        shift = total.real
    return -2 * total.imag


def phonon_dynamics(level, n, s, chain=400, levels=12):
    size = chain + 2
    diagonal = np.zeros(size)
    diagonal[0], diagonal[1] = level + s * QUANTUM, BARRIER
    off_el = np.concatenate(([V_LEFT, V_RIGHT], bonds(STRONG, WEAK, chain)))
    electron = diags([off_el, diagonal, off_el], [-1, 0, 1])
    ladder = np.diag(np.sqrt(np.arange(1, levels)), 1)
    number = np.diag(np.arange(levels)) * QUANTUM
    force = QUANTUM * np.sqrt(s) * (ladder + ladder.T)
    on_trap = csr_matrix(([1.0], ([0], [0])), shape=(size, size))
    full = (kron(electron, identity(levels)) + kron(identity(size), csr_matrix(number))
            + kron(on_trap, csr_matrix(force))).tocsr()
    psi = np.zeros(size * levels, complex)
    psi[:levels] = np.linalg.eigh(number + force)[1][:, n]
    t = np.linspace(80, 240, 9)
    states = expm_multiply(-1j * full, psi, start=80, stop=240, num=9, endpoint=True)
    population = np.sum(np.abs(states[:, :levels])**2, axis=1)
    return -np.polyfit(t, np.log(population), 1)[0]


phonon_cases = {"emission to empty lower band": (-0.3, 0, 1.0),
                "one quantum present, upper band": (0.3, 1, 0.3),
                "same trap, cold lattice": (0.3, 0, 0.3)}
phonon_results = {}
for name, case in phonon_cases.items():
    simulated, formula = phonon_dynamics(*case), phonon_formula(*case)
    phonon_results[name] = (simulated, formula)
    # second-order rate: relative error of order V^2, plus small residual ripple
    assert abs(simulated - formula) < 0.08 * formula + 5e-5, (name, simulated, formula)

# ------------------------- device example -------------------------
HBAR = const.hbar / const.e              # eV s
KB = const.k / const.e                   # eV/K
T_USE, T_ROOM = 358.0, 300.0             # K
T_OX, T_GATE = 3.0, 10.0                 # nm, tunnel oxide and gate-side oxide
STORED = 2e12                            # electrons per cm^2 at the oxide edge
SI_OXIDE, SI_NITRIDE = 3.1, 2.0          # eV, conduction-band offsets
DEEP, SHALLOW = 2.6, 1.5                 # eV below nitride conduction band
MASS = 0.42                              # oxide tunnelling mass / electron mass
V0 = 1.0                                 # eV, coupling prefactor
HW, S_USE = 0.06, 10.0                   # eV phonon energy, Huang-Rhys factor
DOPING, NV300 = 1e17, 3e19               # cm^-3
D_IT = 1e11                              # interface states per cm^2 and eV
SIGMA, V_TH = 1e-15, 1e7                 # cm^2, cm/s, hole capture
EPS_OX, EPS_SI = 3.9, 11.7
YEAR = const.year

field = (const.e * STORED * 1e4 / (EPS_OX * const.epsilon_0)
         * T_GATE / (T_GATE + T_OX))     # V/m
drop = field * T_OX * 1e-9               # eV
field_si = field * EPS_OX / EPS_SI
deep_level = EC + SI_NITRIDE - DEEP + drop
shallow_level = EC + SI_NITRIDE - SHALLOW + drop


def wave_factor(mass):
    return np.sqrt(2 * mass * const.m_e * const.e) / const.hbar * 1e-9


def trapezoid_action(near, far, thickness, mass=MASS):
    return (2 / 3 * wave_factor(mass) * thickness
            * (far**1.5 - near**1.5) / (far - near))


def action(energy, mass=MASS):
    near = SI_OXIDE + EC - energy
    return trapezoid_action(near, near + drop, T_OX, mass)


def log_growth(near, far, thickness):
    """Logarithm of the growing solution of the wave equation in the barrier."""
    def rhs(x, y):
        q2 = wave_factor(MASS)**2 * (near + (far - near) * x / thickness)
        return [q2 - y[0]**2, y[0]]
    first = wave_factor(MASS) * np.sqrt(near)
    return solve_ivp(rhs, (0, thickness), [first, 0.0], rtol=1e-9, atol=1e-11).y[1, -1]


barrier_si = SI_OXIDE + EC - deep_level
barrier_trap = barrier_si + drop
growth = log_growth(barrier_si, barrier_trap, 3) - log_growth(barrier_si, barrier_trap, 2)
wkb = (trapezoid_action(barrier_si, barrier_trap, 3)
       - trapezoid_action(barrier_si, barrier_trap, 2))
assert abs(growth - wkb) < 0.01


def lineshape(p, temp, s):
    """Thermal probability of a net emission of p phonons (negative p: absorption)."""
    n = 1 / np.expm1(HW / (KB * temp))
    return (np.exp(-s * (2 * n + 1)) * ((n + 1) / n)**(p / 2)
            * iv(np.abs(p), 2 * s * np.sqrt(n * (n + 1))))


boltz = np.exp(-HW / (KB * T_USE))
for p in (-6, 0, 12):
    n = np.arange(max(0, -p), 60)
    explicit = np.sum((1 - boltz) * boltz**n * franck(n + p, n, S_USE))
    assert abs(explicit / lineshape(p, T_USE, S_USE) - 1) < 1e-6
p_grid = np.arange(-20, 50, 0.05)
assert abs(np.sum(lineshape(p_grid, T_USE, S_USE)) * 0.05 - 1) < 0.01


def bending(temp):
    """Upward band bending (eV) of p-type silicon in hole accumulation."""
    kt = KB * temp
    target = (field_si**2 * EPS_SI * const.epsilon_0
              / (2 * kt * const.e * DOPING * 1e6))
    return kt * brentq(lambda u: np.exp(u) - u - 1 - target, 1e-6, 30)


def hole_gap(temp):
    """Fermi level above the valence edge at the silicon surface (eV)."""
    return KB * temp * np.log(NV300 * (temp / 300)**1.5 / DOPING) - bending(temp)


def phonon_rates(level, temp=T_USE, s=S_USE, mass=MASS, lowering=0.0):
    """Rates (1/s) into conduction states and into valence holes."""
    de = 0.001
    x = (np.arange(2000) + 0.5) * de
    fermi = EV + hole_gap(temp)
    rates = []
    for final, dos in ((EC - lowering + x, density(EC + x)), (EV - x, density(EV - x))):
        empty = expit((final - fermi) / (KB * temp))
        shape = lineshape((level - final) / HW, temp, s) / HW
        rates.append(2 * np.pi / HBAR * V0**2 * de
                     * np.sum(np.exp(-2 * action(final, mass)) * dos * shape * empty))
    return np.array(rates)


psi_s = bending(T_USE)
assert EV < deep_level < EC - psi_s      # in the gap at the surface and in the bulk
up, down = phonon_rates(deep_level)
shallow_total = phonon_rates(shallow_level).sum()
w_zero = lineshape(0, T_USE, S_USE)
shallow_elastic = (2 * np.pi / HBAR * V0**2 * np.exp(-2 * action(shallow_level))
                   * float(density(shallow_level)) * w_zero)
v2 = V0**2 * np.exp(-2 * action(deep_level))
slope_deep = float((surface_g(deep_level + step)
                    - surface_g(deep_level - step)).real) / (2 * step)
leak_bound = 4 * v2 * abs(slope_deep)

# interface states facing the trap
kappa = action(deep_level) / T_OX
area = np.pi * T_OX / kappa + np.pi / (2 * kappa**2)      # nm^2
area_num = quad(lambda r: 2 * np.pi * r
                * np.exp(-2 * kappa * (np.hypot(r, T_OX) - T_OX)), 0, 15)[0]
assert abs(area_num / area - 1) < 1e-5
partners = D_IT * area * 1e-14 * (EC - EV)
capture = SIGMA * V_TH * DOPING * np.exp(psi_s / (KB * T_USE))
width = HBAR * capture
v2_elastic = v2 * end_weight * w_zero
assert np.sqrt(v2_elastic) < 0.1 * width
resonant = 4 * v2_elastic / (width * HBAR)
off_resonant = v2_elastic * width / (HBAR * (0.01**2 + width**2 / 4))
chance = D_IT * area * 1e-14 * width
lower_state = deep_level - 0.3
assert lower_state > EV + hole_gap(T_USE)                 # that state is empty
pair_rate = (2 * np.pi / HBAR * V0**2 * end_weight * np.exp(-2 * action(lower_state))
             * lineshape(0.3 / HW, T_USE, S_USE) / HW)

# sizes of neglected effects
up_bulk = phonon_rates(deep_level, lowering=psi_s)[0]
hole_level = ((const.hbar**2 / (2 * 0.3 * const.m_e))**(1 / 3)
              * (9 * np.pi * const.e * field_si / 8)**(2 / 3) / const.e)
nitride_emission = 1e13 * np.exp(-DEEP / (KB * T_USE))
gate_log = (np.log(2 * np.pi / HBAR * V0**2 * 0.2)
            - 2 * wave_factor(MASS) * np.sqrt(DEEP) * T_GATE) / np.log(10)

print(f"Model gap {EC-EV:.2f} eV, hoppings {STRONG:.2f} and {WEAK:.2f} eV")
print(f"Band level {band_level} eV, V={v_band} eV: rate {band_rate:.5f} eV, "
      f"golden rule {golden_rate:.5f} eV")
print(f"Gap level {gap_level} eV, V={v_gap} eV: bound state {bound:.4f} eV, Z={z_weight:.4f}")
print(f"Gap survival: late {p_late:.4f}, Z^2 {z_weight**2:.4f}, "
      f"min {p_gap.min():.4f}, bound {(2*z_weight-1)**2:.4f}")
print(f"Tail ratio per cell: chain {tail_chain:.4f}, formula {tail_formula:.4f}")
print(f"Interface state weight {end_weight:.4f}; V={v_int} eV; survival at 1/4, 1/2, 1 "
      f"period: {p_rabi[0]:.3f}, {p_rabi[1]:.4f}, {p_rabi[2]:.4f}")
print(f"Drained state (V_s={v_state}, detuning={detuning}, width={drain} eV): "
      f"rate {drained_rate:.3e}, formula {drained_formula:.3e} eV")
for name, (simulated, formula) in phonon_results.items():
    e0, n0, s0 = phonon_cases[name]
    print(f"Phonon test, {name} (level {e0} eV, n={n0}, S={s0}): "
          f"{simulated:.2e}, formula {formula:.2e} eV")
print(f"Phonon test quantum {QUANTUM} eV, barrier site {BARRIER} eV, "
      f"couplings {V_LEFT} and {V_RIGHT} eV")
print(f"Device: oxide {T_OX} nm, gate side {T_GATE} nm, stored {STORED:.0e} cm^-2, T {T_USE:.0f} K")
print(f"Offsets Si/oxide {SI_OXIDE} eV, Si/nitride {SI_NITRIDE} eV; mass {MASS}; V0 {V0} eV")
print(f"Phonon {HW} eV, S {S_USE:.0f}; doping {DOPING:.0e} cm^-3; D_it {D_IT:.0e} cm^-2 eV^-1")
print(f"Oxide field {field*1e-8:.3f} MV/cm, drop {drop:.3f} eV")
print(f"Deep trap depth {DEEP} eV: {EC-deep_level:.3f} eV below Ec, "
      f"{deep_level-EV:.3f} eV above Ev (surface)")
print(f"Shallow trap depth {SHALLOW} eV: {shallow_level-EC:.3f} eV above Ec (surface)")
print(f"Least depth for elastic protection: surface edge {SI_NITRIDE+drop:.3f} eV, "
      f"bulk edge {SI_NITRIDE+drop+psi_s:.3f} eV")
print(f"Barrier for deep trap {barrier_si:.3f} to {barrier_trap:.3f} eV, "
      f"mean kappa {kappa:.3f} nm^-1, exp(-2A) {v2/V0**2:.2e}")
print(f"WKB exponent gained from 2 to 3 nm: {wkb:.4f}, wave equation {growth:.4f}")
print(f"Deep trap elastic leak, upper bound on lost probability if coupling stays at its trap-level value: {leak_bound:.1e}")
print(f"Net-zero-phonon weight for one sharp mode {w_zero:.2e}")
print(f"Shallow trap: net-zero-phonon rate for one sharp mode {shallow_elastic:.1e} 1/s, total {shallow_total:.1e} 1/s, "
      f"lifetime {1/shallow_total:.1e} s")
print(f"Deep trap: to conduction band {up:.1e} 1/s, to valence holes {down:.1e} 1/s")
print(f"Deep trap lifetime with one-band oxide barrier {1/(up+down):.1e} s = {1/(up+down)/YEAR:.1e} years")
print(f"Interface area {area:.2f} nm^2, mean number of gap states in it {partners:.1e}")
print(f"Interface state 0.3 eV lower, facing trap: rate {pair_rate:.1e} 1/s, "
      f"time {1/pair_rate:.1e} s")
print(f"Interface drain: hole capture {capture:.1e} 1/s, width {width:.1e} eV")
print(f"Elastic pair rate for one sharp mode: resonant {resonant:.1e} 1/s, 10 meV off {off_resonant:.1e} 1/s")
print(f"Mean number of partners within the width: {chance:.1e}")
print(f"Band bending {psi_s:.3f} eV, surface Fermi level {hole_gap(T_USE):.3f} eV above Ev")
print(f"Conduction rate if bulk edge were at the surface: {up_bulk:.1e} 1/s")
print(f"Hole quantization energy in unscreened field (mass 0.3): {hole_level:.3f} eV")
for label, options in ((f"T = {T_ROOM:.0f} K", {"temp": T_ROOM}), ("S = 20", {"s": 20.0}),
                       ("oxide mass 0.50", {"mass": 0.50})):
    a, b = phonon_rates(deep_level, **options)
    print(f"Deep trap with {label}: up {a:.1e}, down {b:.1e} 1/s, lifetime {1/(a+b):.1e} s")
print(f"Thermal emission to nitride band (1e13 1/s attempts): {nitride_emission:.1e} 1/s")
print(f"Escape to gate, one-band nitride barrier throughout: 10^{gate_log:.0f} 1/s")
print("tests ok")
```

It prints:

```
Model gap 1.12 eV, hoppings 2.00 and 1.44 eV
Band level 1.2 eV, V=0.1 eV: rate 0.01383 eV, golden rule 0.01375 eV
Gap level 0.2 eV, V=0.4 eV: bound state 0.1841 eV, Z=0.9148
Gap survival: late 0.8369, Z^2 0.8369, min 0.7904, bound 0.6884
Tail ratio per cell: chain -0.7332, formula -0.7332
Interface state weight 0.4816; V=0.02 eV; survival at 1/4, 1/2, 1 period: 0.500, 0.0000, 0.9998
Drained state (V_s=0.005, detuning=0.05, width=0.1 eV): rate 4.975e-04, formula 5.000e-04 eV
Phonon test, emission to empty lower band (level -0.3 eV, n=0, S=1.0): 3.24e-03, formula 3.25e-03 eV
Phonon test, one quantum present, upper band (level 0.3 eV, n=1, S=0.3): 3.76e-03, formula 3.84e-03 eV
Phonon test, same trap, cold lattice (level 0.3 eV, n=0, S=0.3): 1.63e-05, formula 2.07e-05 eV
Phonon test quantum 0.4 eV, barrier site 5.0 eV, couplings 0.3 and 1.5 eV
Device: oxide 3.0 nm, gate side 10.0 nm, stored 2e+12 cm^-2, T 358 K
Offsets Si/oxide 3.1 eV, Si/nitride 2.0 eV; mass 0.42; V0 1.0 eV
Phonon 0.06 eV, S 10; doping 1e+17 cm^-3; D_it 1e+11 cm^-2 eV^-1
Oxide field 0.714 MV/cm, drop 0.214 eV
Deep trap depth 2.6 eV: 0.386 eV below Ec, 0.734 eV above Ev (surface)
Shallow trap depth 1.5 eV: 0.714 eV above Ec (surface)
Least depth for elastic protection: surface edge 2.214 eV, bulk edge 2.343 eV
Barrier for deep trap 3.486 to 3.700 eV, mean kappa 6.293 nm^-1, exp(-2A) 3.99e-17
WKB exponent gained from 2 to 3 nm: 6.2932, wave equation 6.2930
Deep trap elastic leak, upper bound on lost probability if coupling stays at its trap-level value: 9.2e-17
Net-zero-phonon weight for one sharp mode 1.50e-03
Shallow trap: net-zero-phonon rate for one sharp mode 6.9e-02 1/s, total 2.3e+00 1/s, lifetime 4.3e-01 s
Deep trap: to conduction band 4.9e-08 1/s, to valence holes 3.4e-06 1/s
Deep trap lifetime with one-band oxide barrier 2.9e+05 s = 9.2e-03 years
Interface area 1.54 nm^2, mean number of gap states in it 1.7e-03
Interface state 0.3 eV lower, facing trap: rate 2.9e-02 1/s, time 3.4e+01 s
Interface drain: hole capture 6.4e+10 1/s, width 4.2e-05 eV
Elastic pair rate for one sharp mode: resonant 4.1e+00 1/s, 10 meV off 1.9e-05 1/s
Mean number of partners within the width: 6.5e-08
Band bending 0.129 eV, surface Fermi level 0.056 eV above Ev
Conduction rate if bulk edge were at the surface: 8.5e-07 1/s
Hole quantization energy in unscreened field (mass 0.3): 0.096 eV
Deep trap with T = 300 K: up 3.2e-09, down 4.1e-06 1/s, lifetime 2.4e+05 s
Deep trap with S = 20: up 1.8e-09, down 1.4e-06 1/s, lifetime 7.0e+05 s
Deep trap with oxide mass 0.50: up 1.9e-09, down 7.7e-08 1/s, lifetime 1.3e+07 s
Thermal emission to nitride band (1e13 1/s attempts): 2.5e-24 1/s
Escape to gate, one-band nitride barrier throughout: 10^-31 1/s
tests ok
```
